# Quantum transmitting boundary method for a biased gate oxide: a program that tests the result

```python
"""Quantum transmitting boundary method (QTBM) for a biased gate oxide.

Result under test: for -(hbar^2/2) d/dz[(1/m) dpsi/dz] + V psi = E psi with
real V and flat leads, linear finite elements with transmitting boundaries give
R + T = 1 on any mesh, where R = |r|^2 and T = (v_right/v_left) |t|^2.
The accuracy of T is tested separately against Airy-function matching.

Symbols: E energy, V potential energy, m effective mass, v lead velocity,
r and t amplitudes of the reflected and transmitted waves, h element length,
kappa decay constant in the oxide. All internal quantities are in SI units.
Energies are measured from the conduction-band edge of the left silicon.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.special import ai_zeros

HBAR, Q, M0 = const.hbar, const.e, const.m_e
NM, EV = 1e-9, const.e

# Example inputs: rough typical values for thermal SiO2 on (100) silicon
THICK = 2.0 * NM
DROP = 1.0 * EV
BARRIER = 3.1 * EV
M_OX = 0.5 * M0
M_SI = 0.92 * M0
M_SI_LIGHT = 0.19 * M0
ENERGY = 0.10 * EV
ENERGY_HIGH = 3.5 * EV
BUFFER = 1.0 * NM
FINE = 0.002 * NM
OXIDE_GAP = 9.0 * EV
EPS_OX, EPS_OX_OPTICAL, EPS_SI = 3.9, 2.1, 11.7
DOPING = 1e26            # m^-3
TEMPERATURE = 300.0      # K
ROUGH_BREAKDOWN = 1e9    # V/m


def stack(step=FINE, thick=THICK, drop=DROP, buffer=BUFFER,
          mass_left=M_SI, mass_right=M_SI):
    """Element lengths, masses, V at both element ends, and the oxide slice."""
    n_buf, n_ox = round(buffer / step), round(thick / step)
    v_nodes = BARRIER - drop * np.arange(n_ox + 1) / n_ox
    zero, low = np.zeros(n_buf), np.full(n_buf, -drop)
    v_a = np.concatenate([zero, v_nodes[:-1], low])
    v_b = np.concatenate([zero, v_nodes[1:], low])
    mass = np.concatenate([np.full(n_buf, mass_left), np.full(n_ox, M_OX),
                           np.full(n_buf, mass_right)])
    return np.full(mass.size, step), mass, v_a, v_b, slice(n_buf, n_buf + n_ox)


def qtbm(energy, h, mass, v_a, v_b):
    """Return R, T, |t|^2, psi, and the flux per element over incident flux."""
    stiff = HBAR**2 / (2 * mass * h)
    off = -stiff + h * (v_a + v_b) / 12 - energy * h / 6
    diag = np.zeros(h.size + 1, complex)
    diag[:-1] += stiff + h * (3 * v_a + v_b) / 12 - energy * h / 3
    diag[1:] += stiff + h * (v_a + 3 * v_b) / 12 - energy * h / 3
    v_left = np.sqrt(complex(2 * (energy - np.real(v_a[0])) / mass[0]))
    v_right = np.sqrt(complex(2 * (energy - np.real(v_b[-1])) / mass[-1]))
    diag[0] -= 0.5j * HBAR * v_left
    diag[-1] -= 0.5j * HBAR * v_right
    bands = np.zeros((3, diag.size), complex)
    bands[0, 1:], bands[1], bands[2, :-1] = off, diag, off
    source = np.zeros(diag.size, complex)
    source[0] = -1j * HBAR * v_left
    psi = solve_banded((1, 1), bands, source)
    flux = (-2 / HBAR * np.real(off) * np.imag(np.conj(psi[:-1]) * psi[1:])
            / v_left.real)
    t_squared = abs(psi[-1])**2
    return (abs(psi[0] - 1)**2, v_right.real / v_left.real * t_squared,
            t_squared, psi, flux)


def airy_transmission(energy, drop=DROP, slope_over_mass=True):
    """Exact T by matching Airy functions; optionally match psi' not psi'/m."""
    mp.mp.dps = 40
    k_left = mp.sqrt(2 * M_SI * energy) / HBAR
    k_right = mp.sqrt(2 * M_SI * (energy + drop)) / HBAR
    force = drop / THICK
    alpha = mp.cbrt(mp.mpf(2 * M_OX * force) / mp.mpf(HBAR)**2)
    s_0 = alpha * (BARRIER - energy) / force
    s_d = s_0 - alpha * THICK
    w = M_SI / M_OX if slope_over_mass else 1.0
    p, g = k_left / alpha, k_right / alpha
    matrix = mp.matrix([
        [-1, mp.airyai(s_0), mp.airybi(s_0), 0],
        [mp.mpc(0, p), -w * mp.airyai(s_0, derivative=1),
         -w * mp.airybi(s_0, derivative=1), 0],
        [0, mp.airyai(s_d), mp.airybi(s_d), -1],
        [0, -w * mp.airyai(s_d, derivative=1),
         -w * mp.airybi(s_d, derivative=1), mp.mpc(0, -g)]])
    amplitudes = mp.lu_solve(matrix, mp.matrix([1, mp.mpc(0, p), 0, 0]))
    return float(k_right / k_left * abs(amplitudes[3])**2)


# ---- main example -------------------------------------------------------
h, mass, v_a, v_b, ox = stack()
R, T, t2, psi, flux = qtbm(ENERGY, h, mass, v_a, v_b)
T_airy = airy_transmission(ENERGY)
assert abs(R + T - 1) < 1e-9
assert abs(T / T_airy - 1) < 5e-4            # mesh error of order h^2
middle = (ox.start + ox.stop) // 2           # rounding hides the flux earlier
assert np.max(abs(flux[middle:] / T - 1)) < 1e-4
T_wide = qtbm(ENERGY, *stack(buffer=2 * BUFFER)[:4])[1]
assert abs(T_wide / T - 1) < 1e-4            # boundary position is immaterial

# ---- energy above the barrier: R and T both matter ----------------------
R_h, T_h, t2_h, psi_h, flux_h = qtbm(ENERGY_HIGH, h, mass, v_a, v_b)
assert abs(R_h + T_h - 1) < 1e-9
assert abs(R_h + t2_h - 1) > 1e-2            # velocity ratio is needed
assert np.max(abs(flux_h / T_h - 1)) < 1e-7
assert abs(T_h / airy_transmission(ENERGY_HIGH) - 1) < 1e-3

# ---- absorbing oxide: the missing flux is the absorbed flux -------------
eta = 0.05 * EV
absorber = np.zeros(h.size, complex)
absorber[ox] = -1j * eta
R_a, T_a, _, psi_a, _ = qtbm(ENERGY_HIGH, h, mass, v_a + absorber, v_b + absorber)
left, right = psi_a[:-1][ox], psi_a[1:][ox]
norm_ox = np.sum(h[ox] / 3 * (abs(left)**2 + abs(right)**2
                              + np.real(np.conj(left) * right)))
loss = 2 * eta * norm_ox / (HBAR * np.sqrt(2 * ENERGY_HIGH / M_SI))
assert loss > 1e-3 and abs(1 - R_a - T_a - loss) < 1e-8

# ---- closed collector: total reflection ---------------------------------
R_c, T_c = qtbm(ENERGY, *stack(drop=-0.5 * EV)[:4])[:2]
assert T_c == 0 and abs(R_c - 1) < 1e-9

# ---- random coarse structures with unequal leads ------------------------
rng = np.random.default_rng(7)
worst_random = 0.0
for _ in range(50):
    h_r = rng.uniform(0.05, 0.15, 30) * NM
    m_r = rng.uniform(0.1, 1.0, 30) * M0
    a_r, b_r = rng.uniform(-0.5, 0.5, (2, 30)) * EV
    R_r, T_r = qtbm(0.8 * EV, h_r, m_r, a_r, b_r)[:2]
    T_back = qtbm(0.8 * EV, h_r[::-1], m_r[::-1], b_r[::-1], a_r[::-1])[1]
    worst_random = max(worst_random, abs(R_r + T_r - 1))
    assert abs(T_back - T_r) < 1e-9
assert worst_random < 1e-9

# ---- wrong operator -(hbar^2/2m) d^2/dz^2: sum holds, T is wrong --------
scale = mass / M_SI
R_w, T_w = qtbm(ENERGY, h, np.full(h.size, M_SI),
                ENERGY - (ENERGY - v_a) * scale,
                ENERGY - (ENERGY - v_b) * scale)[:2]
assert abs(R_w + T_w - 1) < 1e-9
assert abs(T_w / airy_transmission(ENERGY, slope_over_mass=False) - 1) < 1e-3
assert abs(T_w / T - 1) > 0.1

# ---- mesh study ---------------------------------------------------------
mesh_rows = []
for step_nm in (0.2, 0.1, 0.05, 0.01, 0.005):
    R_m, T_m = qtbm(ENERGY, *stack(step=step_nm * NM)[:4])[:2]
    assert abs(R_m + T_m - 1) < 1e-9
    mesh_rows.append((step_nm, T_m, T_m / T_airy - 1, abs(R_m + T_m - 1)))
error_ratio = mesh_rows[3][2] / mesh_rows[4][2]
assert 3.8 < error_ratio < 4.2               # second-order convergence


def kappa(x_nm):
    """Decay constant in 1/nm at depth x_nm in the oxide."""
    phi = BARRIER - DROP * x_nm * NM / THICK - ENERGY
    return np.sqrt(2 * M_OX * phi) / HBAR * NM


d_nm = THICK / NM
kappa_cubed = quad(lambda x: kappa(x)**3, 0, d_nm)[0]
predicted_error = -0.01**2 / 12 * kappa_cubed
assert abs(mesh_rows[3][2] / predicted_error - 1) < 0.2   # interface part left out

# ---- semiclassical hand estimate ----------------------------------------
exponent = 2 * quad(kappa, 0, d_nm)[0]
v_left = np.sqrt(2 * ENERGY / M_SI)
v_right = np.sqrt(2 * (ENERGY + DROP) / M_SI)
u_1, u_2 = (HBAR * kappa(x) / NM / M_OX for x in (0, d_nm))
prefactor = (16 * v_left * u_1 / (v_left**2 + u_1**2)
             * v_right * u_2 / (v_right**2 + u_2**2))
T_wkb = prefactor * np.exp(-exponent)
assert abs(T_wkb / T_airy - 1) < 0.1         # slowly varying barrier assumed

# ---- several oxide voltage drops ----------------------------------------
drop_rows = []
for volts in (0.5, 1.0, 1.5, 2.0):
    T_v = qtbm(ENERGY, *stack(drop=volts * EV)[:4])[1]
    assert abs(T_v / airy_transmission(ENERGY, drop=volts * EV) - 1) < 1e-3
    drop_rows.append((volts, T_v))

# ---- size of neglected effects ------------------------------------------
lam = (EPS_OX_OPTICAL - EPS_SI) / (EPS_OX_OPTICAL + EPS_SI)
coulomb = Q**2 / (16 * np.pi * const.epsilon_0 * EPS_OX_OPTICAL)


def image_energy(x):
    """Image energy of an electron at depth x between two silicon faces."""
    n = np.arange(60)[:, None]
    terms = (lam**(2 * n + 1) * (1 / (n * THICK + x) + 1 / ((n + 1) * THICK - x))
             + 2 * lam**(2 * n + 2) / ((n + 1) * THICK))
    return coulomb * terms.sum(axis=0)


x_test, reflected_sum = 0.7 * NM, 0.0
for first_face in (0.0, THICK):              # reflect charges one by one
    place, charge, face = x_test, 1.0, first_face
    for _ in range(120):
        place, charge = 2 * face - place, charge * lam
        reflected_sum += charge / abs(place - x_test)
        face = THICK - face
assert abs(2 * coulomb * reflected_sum
           / image_energy(np.array([x_test]))[0] - 1) < 1e-9

x_nodes = np.linspace(0, THICK, ox.stop - ox.start + 1)
v_image = (BARRIER - DROP * x_nodes / THICK
           + image_energy(np.clip(x_nodes, 1e-4 * NM, THICK - 1e-4 * NM)))
v_image = np.maximum(v_image, np.where(x_nodes < THICK / 2, 0.0, -DROP))
a_i, b_i = v_a.copy(), v_b.copy()
a_i[ox], b_i[ox] = v_image[:-1], v_image[1:]
gain_image = qtbm(ENERGY, h, mass, a_i, b_i)[1] / T
peak_image = v_image.max()

mass_two_band = mass.copy()
mass_two_band[ox] *= 1 - ((v_a + v_b)[ox] / 2 - ENERGY) / OXIDE_GAP
gain_two_band = qtbm(ENERGY, h, mass_two_band, v_a, v_b)[1] / T
gain_light = qtbm(ENERGY, *stack(mass_left=M_SI_LIGHT,
                                 mass_right=M_SI_LIGHT)[:4])[1] / T
gain_collector = qtbm(ENERGY, *stack(mass_right=M_SI / 2)[:4])[1] / T
gain_thin = qtbm(ENERGY, *stack(thick=THICK - 0.1 * NM)[:4])[1] / T

kt = const.k * TEMPERATURE
shift = np.zeros(h.size)
shift[ox] = -kt * (1 - M_SI_LIGHT / M_OX)    # conserved transverse wavevector
gain_transverse = qtbm(ENERGY, h, mass, v_a + shift, v_b + shift)[1] / T
gain_normal = qtbm(ENERGY + kt, h, mass, v_a, v_b)[1] / T

m_dos = (M_SI * M_SI_LIGHT**2)**(1 / 3)
fermi = HBAR**2 * (3 * np.pi**2 * DOPING / 6)**(2 / 3) / (2 * m_dos)

field = DROP / Q / THICK
force_si = Q * field * EPS_OX / EPS_SI / 2   # mean field in the charge layer
level = -ai_zeros(1)[0][0] * (HBAR**2 * force_si**2 / (2 * M_SI))**(1 / 3)
grid_step = 0.01 * NM
grid = grid_step * np.arange(1, 1001)
hop = HBAR**2 / (2 * M_SI * grid_step**2) / EV
level_fd = eigh_tridiagonal(2 * hop + force_si * grid / EV,
                            np.full(grid.size - 1, -hop),
                            select='i', select_range=(0, 0))[0][0]
assert abs(level_fd / (level / EV) - 1) < 1e-3
gain_level = qtbm(level, h, mass, v_a, v_b)[1] / T

# ---- output -------------------------------------------------------------
print(f"oxide thickness = {d_nm:.1f} nm, drop = {DROP/EV:.1f} V")
print(f"oxide field = {field/1e8:.2f} MV/cm")
print(f"barrier = {BARRIER/EV:.2f} eV, incident energy = {ENERGY/EV:.2f} eV")
print(f"masses: oxide {M_OX/M0:.2f} m0, silicon {M_SI/M0:.2f} m0")
print(f"element length = {FINE/NM:.3f} nm, elements = {h.size}")
print(f"silicon buffer on each side = {BUFFER/NM:.1f} nm")
print(f"v_left = {v_left:.4e} m/s, v_right = {v_right:.4e} m/s")
print(f"|t|^2 = {t2:.4e}")
print(f"T (QTBM) = {T:.4e}")
print(f"T (Airy) = {T_airy:.4e}")
print(f"relative error of T = {T/T_airy-1:.2e}")
print(f"R = {R:.12f}, |R+T-1| = {abs(R+T-1):.1e}")
print(f"semiclassical exponent 2*int(kappa) = {exponent:.3f}")
print(f"semiclassical prefactor = {prefactor:.4f}")
print(f"semiclassical T = {T_wkb:.4e}")
print(f"test energy above barrier = {ENERGY_HIGH/EV:.2f} eV")
print(f"  R = {R_h:.6f}, T = {T_h:.6f}, |R+T-1| = {abs(R_h+T_h-1):.1e}")
print(f"  without velocity ratio: R+|t|^2 = {R_h+t2_h:.6f}")
print(f"  absorber eta = {eta/EV:.2f} eV: 1-R-T = {1-R_a-T_a:.6f}")
print(f"  absorbed flux from int|psi|^2 = {loss:.6f}")
print(f"closed collector (drop -0.5 V): R = {R_c:.10f}, T = {T_c:.1f}")
print(f"50 random structures: worst |R+T-1| = {worst_random:.1e}")
print(f"wrong operator: T = {T_w:.4e}, |R+T-1| = {abs(R_w+T_w-1):.1e}")
print(f"wrong operator: T over correct T = {T_w/T:.3f}")
print("mesh study: h (nm), T, error of T (%), |R+T-1|")
for step_nm, T_m, error, deviation in mesh_rows:
    print(f"  {step_nm:.3f}  {T_m:.4e}  {100*error:.3f}  {deviation:.1e}")
print(f"error ratio on halving h from 0.01 nm = {error_ratio:.3f}")
print(f"int(kappa^3)dz = {kappa_cubed:.1f} nm^-2")
print(f"predicted error at h = 0.01 nm: {100*predicted_error:.3f} %")
print("oxide drop (V), T")
for volts, T_v in drop_rows:
    print(f"  {volts:.1f}  {T_v:.4e}")
print("neglected effects, as factor on T:")
print(f"  image force: {gain_image:.2f} (peak {peak_image/EV:.2f} eV)")
print(f"  two-band oxide, gap {OXIDE_GAP/EV:.1f} eV: {gain_two_band:.1f}")
print(f"  silicon mass {M_SI_LIGHT/M0:.2f} m0 in both leads: {gain_light:.2f}")
print(f"  collector mass halved: {gain_collector:.2f}")
print(f"  oxide thinner by 0.1 nm, same drop: {gain_thin:.2f}")
print(f"  transverse energy kT = {kt/EV:.4f} eV: {gain_transverse:.3f}")
print(f"  normal energy raised by kT: {gain_normal:.3f}")
print(f"  accumulation level {level/EV:.3f} eV as energy: {gain_level:.2f}")
print(f"cathode doping = {DOPING/1e6:.1e} cm^-3")
print(f"cathode Fermi energy at 0 K = {fermi/EV:.3f} eV")
print(f"field / rough breakdown field = {field/ROUGH_BREAKDOWN:.2f}")
print("all tests passed")
```

Running it gives:

```
oxide thickness = 2.0 nm, drop = 1.0 V
oxide field = 5.00 MV/cm
barrier = 3.10 eV, incident energy = 0.10 eV
masses: oxide 0.50 m0, silicon 0.92 m0
element length = 0.002 nm, elements = 2000
silicon buffer on each side = 1.0 nm
v_left = 1.9554e+05 m/s, v_right = 6.4853e+05 m/s
|t|^2 = 3.1250e-11
T (QTBM) = 1.0365e-10
T (Airy) = 1.0366e-10
relative error of T = -1.37e-04
R = 0.999999999896, |R+T-1| = 2.9e-15
semiclassical exponent 2*int(kappa) = 22.873
semiclassical prefactor = 0.8903
semiclassical T = 1.0373e-10
test energy above barrier = 3.50 eV
  R = 0.106550, T = 0.893450, |R+T-1| = 1.6e-14
  without velocity ratio: R+|t|^2 = 0.894499
  absorber eta = 0.05 eV: 1-R-T = 0.290695
  absorbed flux from int|psi|^2 = 0.290695
closed collector (drop -0.5 V): R = 1.0000000000, T = 0.0
50 random structures: worst |R+T-1| = 2.4e-15
wrong operator: T = 2.1859e-10, |R+T-1| = 5.9e-15
wrong operator: T over correct T = 2.109
mesh study: h (nm), T, error of T (%), |R+T-1|
  0.200  2.0682e-11  -80.048  2.2e-16
  0.100  7.2686e-11  -29.881  2.2e-16
  0.050  9.5103e-11  -8.255  1.0e-15
  0.010  1.0331e-10  -0.341  1.2e-15
  0.005  1.0357e-10  -0.085  3.2e-15
error ratio on halving h from 0.01 nm = 3.996
int(kappa^3)dz = 377.7 nm^-2
predicted error at h = 0.01 nm: -0.315 %
oxide drop (V), T
  0.5  2.4959e-11
  1.0  1.0365e-10
  1.5  4.1046e-10
  2.0  1.6770e-09
neglected effects, as factor on T:
  image force: 33.66 (peak 2.59 eV)
  two-band oxide, gap 9.0 eV: 24.4
  silicon mass 0.19 m0 in both leads: 2.42
  collector mass halved: 1.15
  oxide thinner by 0.1 nm, same drop: 3.14
  transverse energy kT = 0.0259 eV: 1.082
  normal energy raised by kT: 1.276
  accumulation level 0.154 eV as energy: 1.63
cathode doping = 1.0e+20 cm^-3
cathode Fermi energy at 0 K = 0.074 eV
field / rough breakdown field = 0.50
all tests passed
```
